# Baum-Welch Fit of a Two-Level Telegraph Signal in Gaussian Noise

## Threshold or hidden chain

A threshold voltage that jumps between two levels can reveal a single oxide trap capturing and releasing an electron. To extract the capture and emission times, one can draw a line midway between the levels and measure the dwell times on each side, or fit a model in which the trap state is hidden. In the simulated record used below, the step is 1.86 times the noise width and the true mean times are 20 ms (empty) and 8 ms (filled). The midpoint line returns 4.1 ms and 2.4 ms. It misreads 16.3 % of the samples, about one every 6 ms, and these false crossings cut the long dwells into pieces. The hidden-state fit returns \(18.8\pm2.2\) ms and \(8.1\pm0.9\) ms.

## Model and conventions

The record \(y_1,\dots,y_N\) is taken at intervals \(\Delta\). The state \(z_t\) is 0 when the trap is empty and 1 when it is filled. In an n-channel transistor a captured electron raises the threshold voltage, so state 1 is the upper level. The states form a Markov chain with

\[
A=\begin{pmatrix}1-a & a\\ b & 1-b\end{pmatrix},\qquad 0<a,b<1,
\]

where \(A_{ij}\) is the probability of going from \(i\) to \(j\) in one interval. Given the state, the samples are independent with density

\[
g_j(y)=\frac{1}{\sigma\sqrt{2\pi}}\exp\left[-\frac{(y-\mu_j)^2}{2\sigma^2}\right].
\]

The parameters are \(\theta=(a,b,\mu_0,\mu_1,\sigma)\). The initial probabilities are fixed at 1/2. If \(L_0\) and \(L_1\) are the likelihoods for a known initial state, then \(L=(L_0+L_1)/2\ge\max(L_0,L_1)/2\), so this choice costs at most \(\ln2\) in \(\ln L\).

The common width matters. With separate widths, one level could settle on a single sample and its width shrink to zero, making \(L\) infinite. With one width, every assignment of samples to two levels leaves a squared residual of at least some \(S_{\min}>0\), provided the data take three or more distinct values. Then \(L\le(2\pi\sigma^2)^{-N/2}e^{-S_{\min}/2\sigma^2}\), which is bounded for all \(\sigma\).

## Scaled recursions

The likelihood is a sum over \(2^N\) hidden paths,

\[
L=\sum_z \tfrac12\prod_{t=1}^{N-1}A_{z_tz_{t+1}}\prod_{t=1}^{N}g_{z_t}(y_t).
\]

To evaluate it in a number of operations proportional to \(N\), let \(\alpha_t(j)=P(z_t=j\,|\,y_1,\dots,y_t)\). The chain first predicts the next state, and the new sample then weights the prediction:

\[
c_t\,\alpha_t(j)=g_j(y_t)\sum_i\alpha_{t-1}(i)A_{ij},\qquad \sum_j\alpha_t(j)=1 .
\]

At \(t=1\) the sum over \(i\) is replaced by 1/2. The right side is the joint density of \(z_t=j\) and \(y_t\), given the earlier samples. Summing over \(j\) gives \(c_t=p(y_t|y_1,\dots,y_{t-1})\), and the product rule for probabilities yields

\[
\ln L=\sum_{t=1}^N\ln c_t .
\]

For the future samples define

\[
\beta_t(i)=\frac{p(y_{t+1},\dots,y_N\,|\,z_t=i)}{p(y_{t+1},\dots,y_N\,|\,y_1,\dots,y_t)},\qquad \beta_N(i)=1 .
\]

In the numerator, sum over the next state \(j\). This gives \(A_{ij}g_j(y_{t+1})\) times the density of the samples after \(t+1\), given \(z_{t+1}=j\). The denominator factors into \(c_{t+1}\) times the density of those later samples given \(y_1,\dots,y_{t+1}\). Hence

\[
\beta_t(i)=\frac{1}{c_{t+1}}\sum_jA_{ij}\,g_j(y_{t+1})\,\beta_{t+1}(j).
\]

Bayes' rule now gives the posterior weights of single states and of neighbouring pairs:

\[
\gamma_t(i)=\alpha_t(i)\beta_t(i),\qquad
\xi_t(i,j)=\frac{\alpha_t(i)A_{ij}g_j(y_{t+1})\beta_{t+1}(j)}{c_{t+1}} .
\]

### Why the scaled numbers stay in range

One more precaution is needed, because a single outlier can make both \(g_0(y_t)\) and \(g_1(y_t)\) underflow. Let \(m_t=\max_j\ln g_j(y_t)\) and use \(d_j=g_je^{-m_t}\) in place of \(g_j\). The scale factor becomes \(s_t=c_te^{-m_t}\), the factor \(e^{-m_t}\) cancels in \(\alpha\), \(\beta\) and \(\xi\), and \(\ln L=\sum_t(\ln s_t+m_t)\). One of the \(d_j\) equals 1, and for \(t>1\) its predicted probability is at least the smallest element of \(A\). Thus \(s_t\) cannot vanish.

The backward numbers are bounded too. The densities of the future given two different present states differ at most by the factor

\[
R=\max_{i,i',j}\frac{A_{ij}}{A_{i'j}} .
\]

The denominator of \(\beta_t\) is an average of these densities with weights \(\alpha_t\), so \(1/R\le\beta_t(i)\le R\). For the fitted values below, \(R=(1-b)/a=0.886/0.0488\approx18\).

Without scaling, the recursion carries the joint density of all samples so far, which has units. In the example the mean of \(\ln c_t\) is \(-2.258\) with signals in mV. The smallest positive double-precision number is about \(e^{-744}\), so failure is expected near \(t=744/2.258\approx330\); underflow occurs at sample 320. Expressed in V, each density is 1000 times larger, and the mean logarithm becomes \(6.908-2.258=4.650\). The largest number is about \(e^{710}\), which predicts overflow near sample 153; it occurs at 155. This change of units therefore moves the failure without curing it. A unit tuned to the data can postpone it: in units of 10 mV the mean logarithm is only 0.045 and the plain recursion survives these 4000 samples, but the drift still accumulates with record length.

## The update

Baum-Welch iteration maximizes the average complete-data log likelihood,

\[
Q(\theta'|\theta)=\sum_zp(z|y,\theta)\ln p(z,y|\theta').
\]

The logarithm turns the product along a path into a sum. With \(n_{ij}=\sum_{t=1}^{N-1}\xi_t(i,j)\), the expected number of \(i\to j\) steps,

\[
Q=-\ln2+\sum_{ij}n_{ij}\ln A'_{ij}
-N\ln(\sigma'\sqrt{2\pi})-\frac{1}{2\sigma'^2}\sum_{t,i}\gamma_t(i)(y_t-\mu'_i)^2 .
\]

The terms in \(a'\) are \(n_{01}\ln a'+n_{00}\ln(1-a')\), a concave function. Setting its derivative \(n_{01}/a'-n_{00}/(1-a')\) to zero gives the first result below, and \(b'\) follows in the same way:

\[
a'=\frac{n_{01}}{n_{00}+n_{01}},\qquad b'=\frac{n_{10}}{n_{10}+n_{11}} .
\]

For any width, the best levels minimize the weighted squares:

\[
\sum_t\gamma_t(i)(y_t-\mu'_i)=0\quad\Rightarrow\quad
\mu'_i=\frac{\sum_t\gamma_t(i)y_t}{\sum_t\gamma_t(i)} .
\]

Let \(S\) be the minimized double sum. The derivative with respect to \(\sigma'\) is \(-N/\sigma'+S/\sigma'^3\), positive below \(\sigma'^2=S/N\) and negative above. The maximum is therefore at

\[
\sigma'^2=\frac1N\sum_{t,i}\gamma_t(i)(y_t-\mu'_i)^2 .
\]

The divisor is \(N\) because the two weights of each sample add to 1. These formulas need initial probabilities that do not depend on \(a\) and \(b\). If the initial state were tied to the stationary occupancy, \(Q\) would contain further terms in \(a'\) and \(b'\).

When \(\sigma\) is small compared with the step, each \(\gamma_t(i)\) tends to 0 or 1, and the update reduces to counting visible switches. At larger noise, the fractional weights carry the uncertainty of the assignment.

## Why the likelihood cannot fall

For every path, \(\ln L(\theta')=\ln p(z,y|\theta')-\ln p(z|y,\theta')\). The left side does not depend on \(z\), so it is unchanged by averaging with \(p(z|y,\theta)\). Subtracting the same expression at \(\theta'=\theta\) gives

\[
\ln L(\theta')-\ln L(\theta)=\big[Q(\theta'|\theta)-Q(\theta|\theta)\big]+K,\qquad
K=\sum_zp(z|y,\theta)\ln\frac{p(z|y,\theta)}{p(z|y,\theta')} .
\]

The bracket is non-negative because \(\theta'\) maximizes \(Q\). For \(K\), use \(\ln x\le x-1\) with \(x=p(z|y,\theta')/p(z|y,\theta)\):

\[
-K\le\sum_z\big[p(z|y,\theta')-p(z|y,\theta)\big]=1-1=0 .
\]

Both parts are non-negative, and so is the gain. Since \(K\) has its minimum, zero, at \(\theta'=\theta\), its gradient vanishes there. The gradients of \(Q\) and \(\ln L\) then agree, and an interior fixed point of the iteration is a stationary point of the likelihood.

A record of nine samples makes the identity concrete: 0.3, −1.1, 4.2, 3.5, 2.2, −0.4, 0.9, 5.1 and 3.0 mV, with \(a=0.2\), \(b=0.3\), levels 0 and 3 mV, and \(\sigma=2\) mV. Summation over all 512 paths reproduces the recursive \(\ln L=-20.0139\) and all posterior weights to rounding. One update raises \(\ln L\) by 1.1511, of which 1.0311 comes from \(Q\) and 0.1200 from \(K\).

### What monotonicity does not guarantee

A stationary point need not be the global maximum. Let \(\mu_0=\mu_1\) and \(a=b\). The data then cannot distinguish the states, so \(\gamma_t(i)=1/2\) and \(\xi_t(i,j)=A_{ij}/2\). The update returns the same \(a\) and \(b\), and sets both levels to the sample mean. In exact arithmetic iteration stays there although, in the example, \(\ln L\) is 523 below the best value found. Its stability depends on \(a\). One update multiplies a small gap between the levels by \(1+2\sum_{k\ge1}(1-2a)^k\rho_k\), where \(\rho_k\) is the autocorrelation of the record at lag \(k\). In the example this factor is 2.75 for \(a=b=0.1\), 1.85 for 0.2, 1 for 0.5 and 0.80 for 0.7; in the last case the gap closes and the iteration is drawn to the poor point, even from a starting gap of 3 mV, although a start with a gap of 5.3 mV reaches the maximum. Even where the gap grows, the first gain is proportional to its square, so a stopping rule based on gains can end the fit at once: for \(a=b=0.1\) the first gain is \(8\times10^{-10}\) at a gap of \(10^{-6}\) mV, below the tolerance of \(10^{-8}\) used later, and \(8\times10^{-8}\) at \(10^{-5}\) mV. The start should therefore have clearly different levels and \(a+b<1\), and more than one start should be tried. The likelihood is also unchanged when the two labels are exchanged, so a fit can end with \(\mu_0>\mu_1\) and the two times swapped; the lower level must be labelled 0 before the times are read off.

The likelihood check can expose a faulty update. If each sample is assigned wholly to its more probable state and the parameters are computed from those assignments, one such update from the fitted maximum lowers \(\ln L\) by 6.8. The check is necessary but not sufficient. Iterated on this record from the ordinary start of the worked example, the same faulty update shows no fall as large as 0.01 and settles 6.9 below the maximum, at 23.6 ms and 9.7 ms.

## From probabilities to times

Let \(\tau_c\) be the mean empty time, \(\tau_e\) the mean filled time and \(k=1/\tau_c+1/\tau_e\). Between samples the filled probability obeys

\[
\frac{dP_1}{dt}=\frac{1-P_1}{\tau_c}-\frac{P_1}{\tau_e}=\frac1{\tau_c}-kP_1 .
\]

Starting from \(P_1=0\), the solution after \(\Delta\) is \(a\); exchanging the states gives \(b\):

\[
a=\frac{1-e^{-k\Delta}}{k\tau_c},\qquad b=\frac{1-e^{-k\Delta}}{k\tau_e}.
\]

Adding them gives \(a+b=1-e^{-k\Delta}\), and therefore

\[
k=-\frac{\ln(1-a-b)}{\Delta},\qquad
\tau_c=\frac{a+b}{ak},\qquad \tau_e=\frac{a+b}{bk}.
\]

The inversion requires \(a+b<1\). For \(k\Delta\gg1\), \(a+b\) approaches 1 and \(dk/d(a+b)=1/[\Delta(1-a-b)]\) diverges: the record still determines the occupancy, but hardly the times. For \(k\Delta\ll1\), the shortcut \(\tau_c\approx\Delta/a\) is too large by the factor \(k\Delta/(1-e^{-k\Delta})\approx1+k\Delta/2\), because double switches within an interval go unseen.

## Worked example

The gate measures 50 nm by 50 nm and the SiO2 is 2 nm thick, with relative permittivity 3.9. Let \(d\) be the oxide thickness and, in the next formula only, \(W\) and \(L\) the gate width and length. An electron at the silicon interface, spread as a sheet over the gate area, shifts the threshold by

\[
s=\frac{e\,d}{\varepsilon_r\varepsilon_0WL}
=\frac{(1.602\times10^{-19})(2\times10^{-9})}{3.9\,(8.854\times10^{-12})(2.5\times10^{-15})}\ \mathrm V=3.71\ \mathrm{mV}.
\]

The simulated record has 4000 samples at 1 ms, noise of 2 mV and 289 switches visible between samples. The fit starts from levels one standard deviation below and above the mean, with \(a=b=0.2\), and stops when the gain falls below \(10^{-8}\).

| Updates | \(\ln L\) (signals in mV) |
|---:|---:|
| 0 | −9725.59 |
| 1 | −9150.36 |
| 5 | −9035.78 |
| 10 | −9031.936 |
| 29 | −9031.883 |

Every gain is positive, the smallest being \(6\times10^{-9}\). A fall of more than \(10^{-7}\), the allowance for rounding, would have stopped the fit. A second start with different levels, width and switching probabilities reaches the same maximum. Unscaled recursion in 30-digit arithmetic, with a practically unlimited exponent range, agrees with the final \(\ln L\) to within \(10^{-6}\).

The fitted probabilities are \(a=0.04880\) and \(b=0.11360\). Hence

\[
k=-\ln(0.8376)/(1\ \mathrm{ms})=0.1772\ \mathrm{ms}^{-1},
\]
\[
\tau_c=\frac{0.1624}{0.0488\times0.1772}\ \mathrm{ms}=18.8\ \mathrm{ms},\qquad
\tau_e=\frac{0.1624}{0.1136\times0.1772}\ \mathrm{ms}=8.1\ \mathrm{ms}.
\]

The shortcut gives 20.5 ms for \(\tau_c\), which happens to lie nearer the true 20 ms. Its upward bias of 9 % (1.7 ms) is opposite in sign to the random error of this record (−1.2 ms) and slightly outweighs it; a longer record would reduce the random error but not the bias.

If the trap exchanges electrons only with the channel and the drain bias is small, it is in thermal equilibrium with the channel, and the ratio of filled to empty probability is \(\tau_e/\tau_c=g\,e^{-(E_T-E_F)/k_BT}\), where \(g\) is the degeneracy of the filled state divided by that of the empty state. With \(g=1\) and 300 K, \(E_T-E_F=k_BT\ln(\tau_c/\tau_e)=0.022\pm0.003\) eV at this bias. Taking \(g=2\) adds \(k_BT\ln2=0.018\) eV and \(g=1/2\) subtracts it, several times the statistical error in either case.

## Error analysis

### Statistical error

For a long record, the covariance of the estimates is approximately the inverse of the negative Hessian of \(\ln L\). Using \(\ln\tau_c\) and \(\ln\tau_e\) as variables gives relative errors directly: 12 % and 11 %. The fitted step is \(3.75\pm0.08\) mV and the noise width \(2.00\pm0.03\) mV. For data drawn from the model, the gradient of \(\ln L\) has zero mean at the true parameters, and its covariance is the expected information matrix. The simulated records start empty rather than with probabilities 1/2; this difference concerns the opening samples of each record and is neglected here. Error bars obtained from this covariance over 40 fresh records are 0.92 to 1.20 times the Hessian values. This is a rough check, since 40 records fix an error bar only to about 10 %.

Perfect observation of the trap would yield about \(4000/28\approx143\) cycles. The mean of \(n\) exponential times has relative error \(1/\sqrt n\), here 8 %. The fitted errors are about 1.4 times larger. Because errors scale as \(N^{-1/2}\), reaching 5 % in \(\tau_c\) would need about \((11.7/5)^2\approx5.5\) times the data, or 22 s, if the trap and the temperature stay steady.

### Stopping error

Near the maximum \(\ln L\) is quadratic, and displacing one parameter by \(x\) standard errors costs at least \(x^2/2\), even if the others readjust. This holds as far as the quadratic form does: in the example to about 1 % at \(x=0.3\), whereas raising \(\ln\tau_c\) or \(\ln\tau_e\) by two standard errors costs at least 6 % less than \(x^2/2\). A deficit \(\delta\) thus limits each displacement to \(\sqrt{2\delta}\) standard errors. After 10 updates \(\delta=0.053\), which allows 0.3 standard errors. A small gain per update is a weaker statement: if successive gains shrink by a constant factor \(r\), the remaining deficit is \(r/(1-r)\) times the last gain. In the example \(r\) settles near 0.43 by update 10; the ratio of the first two gains understates the deficit several times over.

### Model error

Let \(P_t\) be the predicted probability of a filled trap given all earlier samples. The standardized prediction error is

\[
e_t=\frac{y_t-\mu_0-sP_t}{\sqrt{\sigma^2+s^2P_t(1-P_t)}},\qquad s=\mu_1-\mu_0 .
\]

For the true model its mean given the past is zero, so errors at different times are uncorrelated. With \(r_k\) their sample correlation at lag \(k\), the statistic \(W=N\sum_{k=1}^{10}r_k^2\) approximately follows a chi-squared law with 10 degrees of freedom, exceeding 29.6 in 0.1 % of cases. The fitted record gives 7.2.

Two departures were added in turn, keeping the first trap's switching history and the noise values fixed:

- Averaging the trap signal over each 1 ms interval changes \(\tau_c\) from 18.8 to 19.2 ms and \(\tau_e\) from 8.1 to 8.4 ms. These shifts are below the statistical errors of this record, and \(W=7.1\) does not reveal them. They are systematic, however: over repeated records both times rise by about 5 % on average, a bias that a longer record does not remove and that matters for a 5 % goal.
- A second trap with a 2 mV step and mean times of 60 ms changes \(\tau_c\) to 15.9 ms and \(\tau_e\) to 8.7 ms. The likelihood still rises monotonically, but \(W=181\) rejects the two-level model. A four-state chain for two independent traps is then the natural extension.

### Relation to real devices

The dimensions are roughly those of a small planar silicon transistor; the times and noise are round choices, and times in real devices span many decades. Real devices can break the assumption of one trap in white noise, and the second trap above moves \(\tau_c\) by 15 % in this record; in other records with the same parameters the shift of \(\tau_c\) is typically about −10 %, lies between roughly −25 % and +10 % in nine records out of ten and occasionally well outside, while \(\tau_e\) mostly rises, by up to about 30 % in the same fraction of records. The charge-sheet step is also only an estimate. A charge at depth \(x\) in the oxide acts through the remaining thickness \(d-x\), so the step is multiplied by \(1-x/d\): at 0.5 nm it falls to 2.78 mV. Both values describe the potential averaged over the gate area. A real trapped electron is a point charge and the channel current is uneven, effects omitted here, so the measured step can differ from the sheet value and does not by itself give the trap depth. If the times follow \(e^{E_B/k_BT}\) with a rough barrier of 0.6 eV, warming by 1 K shortens them by 7.4 %, comparable with the statistical error of this 4 s record. The remaining values are listed in the numerical output.

## Computed results

```
gate width, length, oxide: 50, 50, 2 nm; eps_r 3.9; T 300 K
charge-sheet step: 3.712 mV; noise width: 2.0 mV
step / noise width: 1.856
true tau_c, tau_e: 20.0, 8.0 ms
samples: 4000; interval: 1.0 ms
true switches seen in samples: 289
true a, b per sample: 0.04587, 0.11467
short record: ln L before update -20.013903 (mV units)
short record: gain 1.151128 = Q part 1.031144 + KL part 0.119983
start a, b, mu0, mu1, sigma: 0.200, 0.200, -1.481, 3.795, 2.638 (levels in mV)
ln L after 0 updates: -9725.5905
ln L after 1 updates: -9150.3582
ln L after 2 updates: -9088.6545
ln L after 5 updates: -9035.7818
ln L after 10 updates: -9031.9360
ln L after 20 updates: -9031.8833
ln L after 29 updates (end): -9031.8833
smallest gain in any update: 6.02e-09
second start: 30 updates, ln L -9031.8833
mean ln c per sample: -2.2580 (mV units)
unscaled recursion in mV: underflow at sample 320
unscaled recursion in V: overflow at sample 155
hard-assignment update at the maximum: ln L changes -6.849
equal-level fixed point: ln L -9555.215, below maximum by 523.332
fitted a, b per sample: 0.04880, 0.11360
fitted mu0: 0.033 +- 0.045 mV
fitted mu1: 3.787 +- 0.074 mV
fitted step: 3.754 +- 0.080 mV
fitted sigma: 2.000 +- 0.027 mV
fitted tau_c: 18.78 +- 2.20 ms
fitted tau_e: 8.07 +- 0.91 ms
shortcut DT/a, DT/b: 20.49, 8.80 ms
error-bar ratio, 40 fresh records / Hessian: 0.92 to 1.20
midpoint threshold tau_c, tau_e: 4.11, 2.40 ms
wrong states: threshold 16.3 %, posterior 5.2 %
trap level minus Fermi level (g=1): 0.0218 +- 0.0031 eV
true-time value of that level: 0.0237 eV
shift of level if g=2: 0.0179 eV
whiteness statistic, model data: 7.2 (99.9 % limit 29.6)
window averaging: tau_c 19.23, tau_e 8.44 ms
window averaging: step 3.690, sigma 1.983 mV; whiteness 7.1
second trap added: step 2.0 mV, both times 60 ms
second trap: fitted tau_c 15.91, tau_e 8.69 ms
second trap: step 3.878, sigma 2.151 mV; whiteness 180.9
step for trap 0.5 nm inside oxide: 2.784 mV
time change for +1 K at 0.6 eV barrier: -7.42 %
```
